Choosing the minimal set in natural population analysis of metal compounds

**The decision**

Before a natural population analysis of a calcium compound, someone must decide whether calcium has the valence shell 4s, or 4s and 4p, or also 3d. The choice does not touch the energy or the density, but it changes the reported charge. For linear CaCl2, one fixed Hartree–Fock density in the def2-TZVP basis gives a calcium charge of 1.85 e with 4s alone and 1.60 e with 4s, 4p and 3d. A charge difference of 0.1 e between two compounds therefore means little unless both were analysed with the same set.

The setting takes the form of a list of valence orbitals. In the algorithm it has a sharper meaning: it fixes which atomic orbitals compete for the density first, and which receive what is left.

**What is being divided**

Let χ_μ be real, linearly independent, atom-centred basis functions with pure spherical angular parts. The spin-summed density operator is

Γ = Σ_μν D_μν |χ_μ⟩⟨χ_ν|,

with overlap matrix S. Its matrix elements are

P_μν = ⟨χ_μ|Γ|χ_ν⟩ = (S D S)_μν.

Populations are numbers of electrons, and charges are in units of the elementary charge e.

Γ has eigenfunctions ψ_i with occupations n_i between 0 and 2. For any normalised orbital φ,

⟨φ|Γ|φ⟩ = Σ_i n_i |⟨φ|ψ_i⟩|².

The squared overlaps are nonnegative and sum to at most 1, so this population lies between 0 and 2. If the columns of T are a complete orthonormal set in the basis space, TᵀST = 1 and hence TTᵀ = S⁻¹. The populations then add up correctly:

Tr(TᵀPT) = Tr(SDS TTᵀ) = Tr(SD) = N.

A Mulliken population, (DS)_μμ, has the right sum but is not an expectation value of this kind, so the bounds do not protect it. In the CaCl2 example below, Mulliken orbital populations run from −0.0086 to 2.0118.

The remaining task is to choose T so that each orbital still belongs recognisably to one atom.

**Step 1: atomic orbitals from averaged blocks**

Take atom A and angular momentum l. Its basis functions carry a radial index k and a component m. Average over the components:

P̄_kk' = (2l+1)⁻¹ Σ_m P_km,k'm,

and S̄ likewise. Then solve

P̄ N = S̄ N w, with NᵀS̄N = 1.

The columns of N are radial functions ordered by falling occupancy w, and the same functions are used for every m. They are called pre-orbitals here. On one atom they are orthonormal, because different l or m are orthogonal by symmetry and different k by the eigenproblem. On different atoms they overlap.

The average makes the result independent of orientation. A rotation mixes the m components of a shell by an orthogonal matrix, and the sum over m is a trace, which such a mixing leaves unchanged. Without the average, px, py and pz would acquire different radial functions and weights, depending on the axes.

Because pre-orbitals on different atoms overlap, the occupancies w need not add up to the number of electrons. In CaCl2 their sum is 59.86 for 54 electrons. They serve as weights, not as populations.

The minimal set is now selected: for each atom and l, a stated number of the most occupied pre-orbitals. All others form the Rydberg set. Labels such as 4p and 3d only count the shells by occupancy within each l. The selected function follows the molecular density, so its radial extent can differ from that of the free atom's orbital of the same name. Whole shells must be selected, never single components. If two radial functions at the boundary have nearly equal occupancy, a small change of geometry can mix them strongly, and the charge may then change steeply.

**Step 2: weighted orthogonalisation of the minimal set**

Let φ_i be the minimal orbitals, M their overlap matrix and W the diagonal matrix of their positive weights w_i. We want orthonormal orbitals φ'_j = Σ_i φ_i O_ij that minimise

F = Σ_i w_i ‖φ'_i − φ_i‖².

A highly occupied orbital is then expensive to distort, and a nearly empty one is cheap. Orthonormality, OᵀMO = 1, means O = M^(−1/2) Q with Q orthogonal. Expanding the square gives

F = Σ_i w_i [1 + M_ii − 2(MO)_ii] = constant − 2 Tr(W M^(1/2) Q).

So the trace must be maximised. Write the singular value decomposition M^(1/2)W = UΣVᵀ. Its transpose is WM^(1/2) = VΣUᵀ, and cyclic permutation gives

Tr(WM^(1/2)Q) = Tr(ΣZ) = Σ_i σ_i Z_ii, with Z = UᵀQV.

Z is orthogonal, so no diagonal element exceeds 1. The maximum is at Z = 1, that is Q = UVᵀ, and it is unique because all σ_i are positive. Hence

O = M^(−1/2) U Vᵀ.

This equals the closed form W(WMW)^(−1/2). Since WMW = (M^(1/2)W)ᵀ(M^(1/2)W) = VΣ²Vᵀ,

W(WMW)^(−1/2) = M^(−1/2)(UΣVᵀ)(VΣ⁻¹Vᵀ) = M^(−1/2)UVᵀ.

The form with U and V is the better one to code, because it does not invert the square root of WMW, which is nearly singular when some weights are tiny.

Two limits help in reading results. Equal weights give O = M^(−1/2), Löwdin's symmetric orthogonalisation. If the weights of one group tend to zero, the other orbitals are first orthogonalised among themselves as if the group were absent, and the group is then fitted into the space left over. That is Schmidt projection.

Orientation independence survives this step. Let G be the orthogonal matrix that mixes the components within each shell when the molecule is rotated. Then M becomes GMGᵀ, while W commutes with G because all components of a shell share one weight. Therefore WMW becomes G(WMW)Gᵀ, and O becomes GOGᵀ: the new orbitals turn with the molecule.

**Step 3: what the weights cannot change**

Let X hold the coefficients of the minimal pre-orbitals, so that M = XᵀSX, and let Y = XO. Because OOᵀ = M^(−1/2)QQᵀM^(−1/2) = M⁻¹, the total population of the minimal set is

Tr(YᵀPY) = Tr(XᵀPX OOᵀ) = Tr(XᵀPX M⁻¹).

No weight appears. The weights distribute the density among the minimal orbitals, but the amount distributed is fixed by the space they span.

**Step 4: the Rydberg set**

With R the coefficients of the Rydberg pre-orbitals, remove their minimal part:

R' = R − Y YᵀS R.

Since YᵀSY = 1, YᵀSR' = YᵀSR − YᵀSR = 0. Also YYᵀ = XM⁻¹Xᵀ, so R' too is independent of the minimal weights.

The projection has changed the occupancies, so the m-averaged eigenproblem of step 1 is solved again within the Rydberg functions of each atom and l. The resulting orbitals are orthogonalised by step 2 with their new weights. Their norms need not be 1, but this alters only the constant in F. Very small weights are raised to a floor, here 10⁻⁸. In the CaCl2 example with 4s and 4p as calcium valence shells, raising the floor to 10⁻⁵ changes the calcium charge by 3 × 10⁻⁷ e. The size of this effect depends on the minimal set: with 4s alone it is 3 × 10⁻⁵ e.

Finally, the m-averaged density block of each atom and l is diagonalised once more, with minimal and Rydberg orbitals together. This is an orthogonal rotation within one atom, so it keeps the trace and hence the atomic charge

q_A = Z_A − Σ_(i on A) n_i.

It only tidies the shell populations.

**Why the choice matters: two orbitals**

Consider a ligand orbital a and a metal orbital b with overlap s = sin α, 0 < α < π/2. In the plane they span, use orthonormal axes such that

a = (1, 0), b = (sin α, cos α), ψ = (cos φ, sin φ),

where ψ is the one doubly occupied orbital. The angle φ measures how far ψ leaves the ligand orbital. For ψ proportional to a + λb, the components are in the ratio 1 + λs to λ cos α, so

tan φ = λ cos α / (1 + λs).

If b is a Rydberg orbital, it is projected to (0, 1), and its population is

n_b = 2 sin²φ.

If b is minimal, both orbitals move. Write a' = (cos θ, −sin θ) and b' = (sin θ, cos θ). Minimising F means maximising

w_a cos θ + w_b (sin α sin θ + cos α cos θ).

Frames of the opposite handedness give a smaller maximum, because they reverse the sign of the positive term 2w_a w_b cos α in its square. Setting the derivative to zero gives

tan θ = w_b sin α / (w_a + w_b cos α).

The weights are the pre-orbital occupancies, 2⟨a|ψ⟩² and 2⟨b|ψ⟩²:

w_a = 2 cos²φ, w_b = 2 sin²(φ + α).

Since ⟨b'|ψ⟩ = sin θ cos φ + cos θ sin φ = sin(θ + φ), the metal population is now

n_b = 2 sin²(φ + θ).

With sin²x − sin²y = sin(x − y) sin(x + y), promotion of b from Rydberg to minimal changes its population by

Δn_b = 2 sin θ sin(θ + 2φ).

The density is the same in both cases. Only the direction called "metal" has turned, by θ towards the ligand orbital.

Take s = 0.40 and λ = 0.20. Then φ = 0.168 and θ = 0.096 rad, with w_a = 1.944 and w_b = 0.600. The metal population is 0.056 if b is Rydberg and 0.136 if it is minimal. The formula gives the difference as 2 × 0.0958 × 0.4189 = 0.080. Equal weights would turn the frame by θ = α/2 and give 0.267.

The purely ionic case, φ = 0, shows what the weighting achieves. There w_a = 2 and w_b = 2s², so tan θ = s³/(1 + s² cos α). For small s the spurious metal population is about 2s⁶, against s²/2 with equal weights. The protection weakens when b is diffuse and overlaps strongly with the ligand. For φ > 0 and angles of moderate size, promotion raises the metal population. For φ < −θ/2, an antibonding admixture, it can lower it.

**A real case: CaCl2**

The molecule is linear with a chosen Ca–Cl distance of 2.50 Å, which is not an optimised geometry. The density is that of restricted Hartree–Fock in the def2-TZVP basis, without electron correlation or relativity. The core shells are in the minimal set throughout, and chlorine has 3s and 3p as valence shells. Only the calcium valence set varies:

4s: q = 1.852 e
4s, 4p: q = 1.734 e
4s, 3d: q = 1.718 e
4s, 4p, 3d: q = 1.602 e

The spread is 0.249 e. The separate shifts, 0.118 for 4p and 0.134 for 3d, add to 0.252, so they are nearly additive here.

Does the density call for a 4p shell? Promoting 4p lowers the population outside the minimal span from 0.1344 to 0.1178 electrons. The larger minimal set thus describes 0.017 electrons more, while the calcium charge falls by 0.118 e, seven times as much. Most of the shift cannot be density that the smaller set failed to describe. The ratio depends on the basis: in def2-SVP the same promotion recovers 0.060 electrons while the charge falls by 0.136 e, only a little over twice as much.

The zero-weight limit shows where it comes from. With 4p in the minimal set but its weight reduced by a factor of a million, the charge is 1.848 e. The shift then splits into two parts:

1.8479 − 1.8515 = −0.0036 e,
1.7337 − 1.8479 = −0.1142 e.

The first part arises because 4p now takes precedence over the other Rydberg orbitals and keeps its pre-orbital shape. The second comes from its weight alone. By steps 3 and 4, the minimal total and the Rydberg orbitals are the same at both weights, so these 0.114 electrons pass from chlorine minimal orbitals to calcium minimal orbitals.

The weight is large because a pre-orbital occupancy records density in a region of space, whichever atom's functions describe it. Averaged over its three components, the calcium 4p pre-orbital occupancy is 0.533, against 1.978 for chlorine 3p. The component along the molecular axis, which points at the chlorines, lies above this average and the other two lie below it. At the end of the analysis, after the last diagonalisation within each atom, the whole 4p shell holds 0.134 electrons, or 0.045 per orbital on average.

With equal weights in the minimal set, the charge is 1.717 e for 4s and 1.206 e for 4s, 4p. The 4p shift grows from 0.118 to 0.510 e. For 4p in this molecule, occupancy weighting reduces the sensitivity to the minimal set about fourfold, but does not remove it.

**Guidance for using the setting**

State the minimal set with every natural charge of a metal, and keep it fixed along a series. Charges from two programs are comparable only if their sets agree, and a default may differ from what you assume.

Run the analysis with and without each doubtful shell. It needs no new electronic-structure calculation. Treat the spread as an uncertainty of definition, separate from errors of the density. For this density in the def2-TZVP basis, "between 1.6 and 1.9 e" is a fairer statement than any single value with four digits.

Look at the population outside the minimal span. If promoting a shell recovers a substantial part of an electron there, the smaller set was inadequate, as it would be for a metal whose d shell is really occupied. If it recovers little but moves the charge a lot, as here, the larger set is a convention that the density does not demand. The smaller set then has the advantage of introducing fewer competing orbitals, though this does not make its charge the true one. The same test can also count against a shell that is usually taken for granted, such as 4s in this ionic molecule, so it does not single out one correct set.

Do not use a large pre-orbital occupancy as evidence that a shell is valence. The value 0.533 for 4p is mostly density that the final analysis assigns elsewhere.

Check the ligand set too. Promoting chlorine 3d, with calcium kept at 4s, raises the calcium charge from 1.852 to 1.870 e. This shift was not split into precedence and weight contributions as the 4p shift was.

Confirm that the code averages over m. With the average, tilting the molecule leaves the charge unchanged to rounding error. With each component treated separately, turning the molecular axis from z to the direction (1, 2, 2) changes the 4s, 4p result by 0.09 e. The size of the change depends on the direction chosen.

Do not expect complete basis independence. From def2-SVP to def2-TZVP, the natural charge with the 4s set goes from 1.757 to 1.852 e, and the Mulliken charge from 1.092 to 1.351 e. These changes include the change of the density itself. In def2-SVP the four calcium sets give 1.76, 1.62, 1.60 and 1.47 e, a spread of 0.29 e, and each value lies 0.09 to 0.14 e below its def2-TZVP counterpart. The last of them would round to 1. The def2-TZVP values should not be taken as converged with respect to the basis. The natural charge is the steadier of the two here, but its change of 0.09 e is still comparable to the effect of promoting one shell.

Finally, do not read an oxidation state from the charge by rounding. With def2-TZVP, all four sets round to 2 in this molecule, but equal weights with 4s, 4p would round to 1, from the same density. An oxidation state needs its own rule for assigning electrons. The numerical output below gives the shell populations for each set.

Values computed for the example and the checks

```
model: overlap s = 0.40, mixing lambda = 0.20
model: phi = 0.16812 rad, theta = 0.09594 rad
model: pre-occupancies w_a = 1.94400, w_b = 0.60000 electrons
model: n_b, b Rydberg = 0.05600 electrons
model: n_b, b minimal = 0.13625 electrons
model: n_b, equal weights = 0.26679 electrons
CaCl2: Ca-Cl distance = 2.50 angstrom, RHF/def2-TZVP
CaCl2: basis functions = 110, electrons = 54
CaCl2: total energy = -1595.974150 hartree
set 4s: Ca charge = 1.8515 e
set 4s: Ca 4s, 4p, 3d = 0.0587, 0.0167, 0.0712 electrons
set 4s: total outside minimal span = 0.1344 electrons
set 4s4p: Ca charge = 1.7337 e
set 4s4p: Ca 4s, 4p, 3d = 0.0588, 0.1339, 0.0724 electrons
set 4s4p: total outside minimal span = 0.1178 electrons
set 4s3d: Ca charge = 1.7178 e
set 4s3d: Ca 4s, 4p, 3d = 0.0647, 0.0181, 0.1812 electrons
set 4s3d: total outside minimal span = 0.1160 electrons
set 4s4p3d: Ca charge = 1.6022 e
set 4s4p3d: Ca 4s, 4p, 3d = 0.0648, 0.1340, 0.1814 electrons
set 4s4p3d: total outside minimal span = 0.0995 electrons
spread of Ca charge over the four sets = 0.2493 e
sum of all pre-orbital occupancies = 59.8597 electrons
pre-occupancy per orbital, Ca 4s, 4p, 3d = 0.6093, 0.5332, 0.4510 electrons
pre-occupancy per orbital, Cl 3s, 3p = 1.9984, 1.9777 electrons
set 4s4p, 4p weight sent to zero: Ca charge = 1.8479 e
4p shift from priority over Rydberg set = -0.0036 e
4p shift from its weight = -0.1142 e
set 4s, equal minimal weights: Ca charge = 1.7167 e
set 4s4p, equal minimal weights: Ca charge = 1.2064 e
set 4s with Cl 3d promoted: Ca charge = 1.8698 e
charge change, weight floor 1e-8 to 1e-5 = 3.4e-07 e
charge change on tilting, m-averaged = 2.8e-14 e
charge change on tilting, not averaged = 9.0e-02 e
Mulliken, def2-TZVP: Ca charge = 1.3513 e
Mulliken, def2-TZVP: smallest, largest orbital population = -0.0086, 2.0118 electrons
Mulliken, def2-SVP: Ca charge = 1.0915 e
natural, set 4s, def2-SVP: Ca charge = 1.7574 e
```
